# Momentum Adjustment and Frustrated Hops in Surface Hopping: a program that tests the result

```python
"""Momentum adjustment in surface hopping along the derivative coupling d.

Result under test: with p_new = p - gamma*d, energy conservation gives
    a*gamma^2 - b*gamma + gap = 0,
    a = sum(d^2/M)/2,  b = sum(p*d/M),  gap = E_target - E_active.
The accepted root has the smaller magnitude and keeps the sign of b.
The hop is frustrated exactly when T_d = b^2/(4a) < gap.
p: momenta, M: masses, d = <active|grad target>; atomic units (hbar = 1).
"""
import numpy as np
import mpmath as mp
from scipy.constants import physical_constants
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

EV = physical_constants["Hartree energy in eV"][0]


def kinetic(p, mass):
    return 0.5 * np.sum(p * p / mass)


def coefficients(p, d, mass):
    return 0.5 * np.sum(d * d / mass), np.sum(p * d / mass)


def hop_gamma(p, d, mass, gap):
    """Accepted root, or None for a frustrated hop."""
    a, b = coefficients(p, d, mass)
    disc = b * b - 4 * a * gap
    if disc < 0:
        return None
    return 2 * gap / (b + np.copysign(np.sqrt(disc), b))


# Two-state model: common harmonic well, linear splitting and coupling
SLOPE, COUP_SLOPE, COUP_0, SPRING = 0.03, 0.02, 0.01, 0.02
mass = np.array([2000.0, 6000.0])
R0 = np.array([0.2, 0.1])


def hamiltonian(R):
    x, y = R
    w = COUP_0 + COUP_SLOPE * y
    well = 0.5 * SPRING * (x * x + y * y)
    return np.array([[well + SLOPE * x, w], [w, well - SLOPE * x]])


energy, states = np.linalg.eigh(hamiltonian(R0))
gap = energy[1] - energy[0]


def aligned_states(R):
    vec = np.linalg.eigh(hamiltonian(R))[1]
    return vec * np.sign(np.sum(vec * states, axis=0))


# Derivative coupling from differentiated eigenvectors
h = 1e-4
shifts = h * np.eye(2)
d = np.array([states[:, 0] @ (aligned_states(R0 + s)[:, 1]
              - aligned_states(R0 - s)[:, 1]) / (2 * h) for s in shifts])
if d[0] < 0:  # fix the arbitrary sign of the upper state
    states[:, 1] *= -1
    d = -d
grad_H = np.array([(hamiltonian(R0 + s) - hamiltonian(R0 - s)) / (2 * h)
                   for s in shifts])
grad_E = np.array([(np.linalg.eigvalsh(hamiltonian(R0 + s))
                    - np.linalg.eigvalsh(hamiltonian(R0 - s))) / (2 * h)
                   for s in shifts])
off_diagonal = np.array([states[:, 0] @ g @ states[:, 1] for g in grad_H])
assert np.allclose(off_diagonal, gap * d, rtol=1e-5, atol=1e-9)

# Mean-field force per transferred population, from the propagated state
p = np.array([14.0, 6.0])
v = p / mass
a, b = coefficients(p, d, mass)
amps = np.array([0.8, 0.6 * np.exp(0.7j)])
psi0 = states @ amps


def upper_population(t):
    psi = expm(-1j * hamiltonian(R0 + 0.5 * v * t) * t) @ psi0
    return abs(aligned_states(R0 + v * t)[:, 1] @ psi) ** 2


dt = 0.01
pop_rate = (upper_population(dt) - upper_population(-dt)) / (2 * dt)
full_force = -np.array([np.vdot(psi0, g @ psi0).real for g in grad_H])
interstate_force = full_force + grad_E @ np.abs(amps) ** 2
kick_per_pop = interstate_force / pop_rate
assert np.allclose(kick_per_pop, -gap * d / b, rtol=1e-5)
assert np.isclose(v @ interstate_force, -gap * pop_rate, rtol=1e-5)

# Random cases: minimize and solve the energy balance numerically
rng = np.random.default_rng(7)
n_allowed = n_frustrated = 0
for _ in range(300):
    m6 = rng.uniform(1, 20, 6)
    p6, d6 = rng.normal(size=6), rng.normal(size=6)
    T6 = kinetic(p6, m6)
    gap6 = rng.uniform(-0.5, 0.5) * T6

    def excess(g):
        return kinetic(p6 - g * d6, m6) + gap6 - T6

    g_min = minimize_scalar(excess).x
    found = hop_gamma(p6, d6, m6, gap6)
    if excess(g_min) > 0:
        n_frustrated += 1
        assert found is None
        continue
    n_allowed += 1
    width = 1.0
    while min(excess(g_min - width), excess(g_min + width)) <= 0:
        width *= 2
    roots = [brentq(excess, g_min - width, g_min, xtol=1e-13),
             brentq(excess, g_min, g_min + width, xtol=1e-13)]
    small, large = sorted(roots, key=abs)
    assert found is not None and np.isclose(found, small, rtol=1e-6, atol=1e-9)
    b6 = np.sum(p6 * d6 / m6)
    assert b6 * np.sum((p6 - small * d6) * d6 / m6) > 0
    assert b6 * np.sum((p6 - large * d6) * d6 / m6) < 0
assert n_allowed > 20 and n_frustrated > 20


def cross_step(p_start, height):
    """Final momentum after meeting a smooth potential step along d."""
    side = np.sign(np.sum(p_start * d / mass))
    w = 0.1
    R_start = -15 * w * side * d / (d @ d)

    def rhs(t, z):
        th = np.tanh(side * (d @ z[:2]) / w)
        slope = 0.5 * height * side * (1 - th * th) / w
        return np.concatenate([z[2:] / mass, -slope * d])

    sol = solve_ivp(rhs, (0, 3000), np.concatenate([R_start, p_start]),
                    method="DOP853", rtol=1e-10, atol=1e-11, max_step=5)
    return sol.y[2:, -1]


# Worked hops: allowed up, down, and frustrated up
T = kinetic(p, mass)
T_d = b * b / (4 * a)
disc = b * b - 4 * a * gap
g_up = hop_gamma(p, d, mass, gap)
p_up = p - g_up * d
g_big = b / a - g_up
p_big = p - g_big * d
g_down = hop_gamma(p, d, mass, -gap)
p_down = p - g_down * d
step_up, step_down = cross_step(p, gap), cross_step(p, -gap)
assert np.allclose(step_up, p_up, atol=1e-5)
assert np.allclose(step_down, p_down, atol=1e-5)
assert np.isclose(kinetic(p_big, mass) + gap, T, rtol=1e-10)

p_f = np.array([8.0, 0.0])
p_f[1] = np.sqrt(2 * mass[1] * (T - p_f[0] ** 2 / (2 * mass[0])))
a_f, b_f = coefficients(p_f, d, mass)
T_d_f = b_f * b_f / (4 * a_f)
p_reflect = p_f - b_f / a_f * d
step_f = cross_step(p_f, gap)
assert hop_gamma(p_f, d, mass, gap) is None and T > gap
assert np.allclose(step_f, p_reflect, atol=1e-5)
scale_needed = np.sqrt(gap / T_d_f)
assert hop_gamma(1.001 * scale_needed * p_f, d, mass, gap) is not None
assert hop_gamma(0.999 * scale_needed * p_f, d, mass, gap) is None
uniform = np.sqrt(1 - gap / T)
assert np.isclose(kinetic(uniform * p_f, mass) + gap, T, rtol=1e-12)

# Independence of the length and sign of d; reversal of a hop
for factor in (-1.0, -3.7, 0.02):
    shift = hop_gamma(p, factor * d, mass, gap) * factor * d
    assert np.allclose(shift, g_up * d, rtol=1e-10)
assert np.allclose(p_up - hop_gamma(p_up, d, mass, -gap) * d, p, rtol=1e-10)

# Small gap: high-precision root of the quadratic itself
mp.mp.dps = 50
tiny = 1e-12
am, bm, em = mp.mpf(float(a)), mp.mpf(float(b)), mp.mpf(tiny)
g_ref = mp.findroot(lambda g: am * g * g - bm * g + em, em / bm)
second_order = (g_ref * bm / em - 1) / (am * em / bm ** 2)
assert abs(second_order - 1) < 1e-9
g_naive = (b - np.sqrt(b * b - 4 * a * tiny)) / (2 * a)
err_naive = float(abs(g_naive / g_ref - 1))
err_stable = float(abs(hop_gamma(p, d, mass, tiny) / g_ref - 1))
assert err_stable < 1e-13


def vec(u):
    return f"({u[0]:.4f}, {u[1]:.4f})"


print(f"masses: {mass[0]:.0f}, {mass[1]:.0f} m_e")
print(f"half-splitting slope, coupling slope: {SLOPE}, {COUP_SLOPE} Eh/a0")
print(f"constant coupling: {COUP_0} Eh; spring: {SPRING} Eh/a0^2")
print(f"geometry (x, y): {vec(R0)} a0")
print(f"lower, upper energy: {energy[0]:.6f}, {energy[1]:.6f} Eh")
print(f"gap: {gap:.6f} Eh = {gap * EV:.4f} eV")
print(f"derivative coupling d: {vec(d)} 1/a0")
print("--- allowed upward hop ---")
print(f"initial momentum: {vec(p)} hbar/a0")
print(f"total kinetic energy T: {T:.6f} Eh = {T * EV:.4f} eV")
print(f"a: {a:.6e} 1/(m_e a0^2)")
print(f"b = v.d: {b:.6e} Eh/hbar")
print(f"T_d: {T_d:.6f} Eh = {T_d * EV:.4f} eV")
print(f"b^2 - 4 a gap: {disc:.6e} (Eh/hbar)^2")
print(f"accepted gamma: {g_up:.5f} hbar")
print(f"new momentum: {vec(p_up)} hbar/a0")
print(f"new kinetic energy: {kinetic(p_up, mass):.6f} Eh")
print(f"new v.d: {np.sum(p_up * d / mass):.6e} Eh/hbar")
print(f"rejected gamma: {g_big:.5f} hbar")
print(f"rejected momentum: {vec(p_big)} hbar/a0")
print(f"rejected v.d: {np.sum(p_big * d / mass):.6e} Eh/hbar")
print(f"small-gap estimate gap/b: {gap / b:.5f} hbar")
print(f"mean-field kick per population: {vec(kick_per_pop)} hbar/a0")
print(f"smooth-step final momentum: {vec(step_up)} hbar/a0")
print("--- downward hop, same initial momentum ---")
print(f"gamma: {g_down:.5f} hbar; new momentum: {vec(p_down)} hbar/a0")
print(f"new kinetic energy: {kinetic(p_down, mass):.6f} Eh")
print(f"smooth-step final momentum: {vec(step_down)} hbar/a0")
print("--- frustrated upward hop, same T ---")
print(f"initial momentum: {vec(p_f)} hbar/a0")
print(f"total kinetic energy: {kinetic(p_f, mass):.6f} Eh")
print(f"b = v.d: {b_f:.6e} Eh/hbar")
print(f"T_d: {T_d_f:.6f} Eh = {T_d_f * EV:.4f} eV")
print(f"b^2 - 4 a gap: {b_f**2 - 4*a_f*gap:.6e} (Eh/hbar)^2")
print(f"momentum factor to reach threshold: {scale_needed:.4f}")
print(f"uniform scaling factor that would allow it: {uniform:.4f}")
print(f"reflected momentum: {vec(p_reflect)} hbar/a0")
print(f"smooth-step final momentum: {vec(step_f)} hbar/a0")
print("--- numerical checks ---")
print(f"random cases allowed, frustrated: {n_allowed}, {n_frustrated}")
print(f"root error at gap {tiny:.0e} Eh, subtracting form: {err_naive:.1e}")
print(f"root error at the same gap, stable form: {err_stable:.1e}")
print("done: every assertion held")
```

Running it gives:

```
masses: 2000, 6000 m_e
half-splitting slope, coupling slope: 0.03, 0.02 Eh/a0
constant coupling: 0.01 Eh; spring: 0.02 Eh/a0^2
geometry (x, y): (0.2000, 0.1000) a0
lower, upper energy: -0.012916, 0.013916 Eh
gap: 0.026833 Eh = 0.7302 eV
derivative coupling d: (1.0000, -0.3333) 1/a0
--- allowed upward hop ---
initial momentum: (14.0000, 6.0000) hbar/a0
total kinetic energy T: 0.052000 Eh = 1.4150 eV
a: 2.592593e-04 1/(m_e a0^2)
b = v.d: 6.666667e-03 Eh/hbar
T_d: 0.042857 Eh = 1.1662 eV
b^2 - 4 a gap: 1.661782e-05 (Eh/hbar)^2
accepted gamma: 4.99533 hbar
new momentum: (9.0047, 7.6651) hbar/a0
new kinetic energy: 0.025167 Eh
new v.d: 4.076496e-03 Eh/hbar
rejected gamma: 20.71896 hbar
rejected momentum: (-6.7190, 12.9063) hbar/a0
rejected v.d: -4.076496e-03 Eh/hbar
small-gap estimate gap/b: 4.02492 hbar
mean-field kick per population: (-4.0249, 1.3416) hbar/a0
smooth-step final momentum: (9.0047, 7.6651) hbar/a0
--- downward hop, same initial momentum ---
gamma: -3.53810 hbar; new momentum: (17.5381, 4.8206) hbar/a0
new kinetic energy: 0.078833 Eh
smooth-step final momentum: (17.5381, 4.8206) hbar/a0
--- frustrated upward hop, same T ---
initial momentum: (8.0000, 20.7846) hbar/a0
total kinetic energy: 0.052000 Eh
b = v.d: 2.845299e-03 Eh/hbar
T_d: 0.007807 Eh = 0.2124 eV
b^2 - 4 a gap: -1.973089e-05 (Eh/hbar)^2
momentum factor to reach threshold: 1.8540
uniform scaling factor that would allow it: 0.6957
reflected momentum: (-2.9747, 24.4429) hbar/a0
smooth-step final momentum: (-2.9747, 24.4429) hbar/a0
--- numerical checks ---
random cases allowed, frustrated: 216, 84
root error at gap 1e-12 Eh, subtracting form: 3.7e-06
root error at the same gap, stable form: 1.6e-17
done: every assertion held
```
